# Debugging a numerical check: Zero thermal diffusion from an inverse-fifth-power force between unlike molecules

```python
"""
Result under test: in a dilute binary gas the first-order Chapman-Enskog
thermal diffusion vanishes if the UNLIKE pair force is repulsive and varies
as 1/r^5; the like-pair forces do not matter.
Symbols: pair potential K/(N r^N), so Maxwell molecules have N = 4;
m1, m2 masses (1 = heavy), x1, x2 mole fractions, mu reduced mass;
chi deflection angle, kappa = g * momentum-transfer cross-section;
u1-u2 = -(D/(x1 x2)) (grad x1 + kT_ratio grad ln T), alpha = kT_ratio/(x1 x2).
Reduced kinetic units: m1+m2 = 1, 2 k_B T = 1, number density = 1.
The Boltzmann equations are solved by a Galerkin method in functions
C * S_p(m C^2), with S_p the Sonine polynomials of index 3/2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import (ellipk, eval_genlaguerre, gammainc,
                           roots_genlaguerre)


def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


THETA, W_THETA = gauss(64, 0.0, np.pi / 2)
SIN2 = np.sin(THETA) ** 2


def geometric_sum(N):
    """(1-s^N)/(1-s^2) for even N at the nodes s = sin(theta)."""
    return sum(SIN2 ** k for k in range(N // 2))


def deflection(z, N):
    """Deflection angle; z = (b / distance of closest approach)^2."""
    z = np.atleast_1d(z)[:, None]
    root = np.sqrt(z + (1 - z) * geometric_sum(N))
    return np.pi - 2 * np.sqrt(z[:, 0]) * (W_THETA / root).sum(axis=1)


def angular_nodes(N, n=32):
    """Angles and weights for integration over v0 dv0 (scaled impact)."""
    t, w = gauss(n, 0.0, 1.0)
    h = N // 2
    jac = 0.5 * (2 / N) ** (2 / N) * (1 / t**2 + (h - 1) * t ** (h - 2.0))
    return deflection(1 - t**h, N), w * jac


def sonine_vectors(C, m, P):
    energy = m * (C**2).sum(axis=0)
    return np.array([C * eval_genlaguerre(p, 1.5, energy)
                     for p in range(P + 1)])


def pair_form(ma, mb, K, N, P, like):
    """Maxwellian average of rate * (change of psi_i).(change of psi_j)."""
    total = ma + mb
    mu = ma * mb / total
    chi, w_chi = angular_nodes(N)
    h, wh = np.polynomial.hermite.hermgauss(2 * P + 2)
    G = np.array(np.meshgrid(h, h, h, indexing="ij")).reshape(3, 1, -1)
    G = G / np.sqrt(total)
    wG = np.einsum("i,j,k->ijk", wh, wh, wh).ravel()
    root_w = np.sqrt(w_chi[:, None] * wG[None, :])
    energies, w_energy = roots_genlaguerre(P + 2, 1 - 2 / N)
    size = P + 1 if like else 2 * P + 2
    form = np.zeros((size, size))
    for e, we in zip(energies, w_energy):
        g = np.sqrt(e / mu)
        before = np.array([0.0, 0.0, g]).reshape(3, 1, 1)
        after = g * np.array([np.sin(chi), 0 * chi, np.cos(chi)])[:, :, None]
        da = (sonine_vectors(G + mb / total * after, ma, P)
              - sonine_vectors(G + mb / total * before, ma, P))
        db = (sonine_vectors(G - ma / total * after, mb, P)
              - sonine_vectors(G - ma / total * before, mb, P))
        change = da + db if like else np.concatenate([da, db])
        flat = (change * root_w).reshape(size, -1)
        form += we * flat @ flat.T
    rate = 2 * np.pi * (K / mu) ** (2 / N) * mu ** (-(1 - 4 / N) / 2)
    return form * rate * 2 / np.sqrt(np.pi) / np.pi**1.5


def transport(m1, m2, x1, K, N, P=4):
    """alpha and D; K and N list the pairs 11, 12, 22."""
    x2 = 1 - x1
    A = 0.5 * x1 * x2 * pair_form(m1, m2, K[1], N[1], P, False)
    A[:P+1, :P+1] += 0.25 * x1**2 * pair_form(m1, m1, K[0], N[0], P, True)
    A[P+1:, P+1:] += 0.25 * x2**2 * pair_form(m2, m2, K[2], N[2], P, True)
    bD, bT = np.zeros(2 * P + 2), np.zeros(2 * P + 2)
    bD[0], bD[P + 1] = 1.5 / m1, -1.5 / m2
    bT[1], bT[P + 2] = -3.75 * x1 / m1, -3.75 * x2 / m2
    # total momentum is a null vector, so one drift function is redundant
    keep = np.delete(np.arange(2 * P + 2), P + 1)
    A, bD, bT = A[np.ix_(keep, keep)], bD[keep], bT[keep]
    s = 1 / np.sqrt(np.diag(A))
    M = A * s[:, None] * s[None, :]
    aD = s * np.linalg.solve(M, s * bD)
    aT = s * np.linalg.solve(M, s * bT)
    return (bD @ aT) / (bD @ aD) / (x1 * x2), x1 * x2 * (bD @ aD) / 3


# --- Orbit scaling against direct integration of Newton's equation ---
orbit_error = 0.0
for N in (4, 12):
    for g, K, z in ((0.8, 1.7, 0.3), (2.0, 1.7, 0.3), (2.0, 0.6, 0.7)):
        v0 = np.sqrt(z) * (2 / (N * (1 - z))) ** (1 / N)
        b = v0 * (K / g**2) ** (1 / N)

        def newton(t, q):
            r = np.hypot(q[0], q[1])
            return [q[2], q[3], K*q[0] / r**(N+2), K*q[1] / r**(N+2)]
        far = 80.0
        end = solve_ivp(newton, (0, 2 * far / g), [-far, b, g, 0],
                        method="DOP853", rtol=1e-10, atol=1e-12).y[:, -1]
        chi_orbit = np.arccos(end[2] / np.hypot(end[2], end[3]))
        orbit_error = max(orbit_error, abs(chi_orbit - deflection(z, N)[0]))
assert orbit_error < 1e-5

# --- Maxwell momentum-transfer number A1 by a separate elliptic form ---
chi4, w4 = angular_nodes(4)
A1 = np.sum(w4 * 2 * np.sin(chi4 / 2) ** 2)


def elliptic_integrand(v):
    q = v**4
    z = 2 * q / (q + np.sqrt(q * q + 2 * q))
    return v * (1 - np.cos(np.pi - 2 * np.sqrt(z) * ellipk(z - 1)))


A1_quad = (quad(elliptic_integrand, 1e-8, 2, epsabs=1e-10)[0]
           + quad(elliptic_integrand, 2, 30, epsabs=1e-10)[0])
assert abs(A1 - A1_quad) < 1e-6

# --- Friction couplings: their formula for several force laws ---
ma, mb, P = 0.7, 0.3, 3
for N in (2, 4, 6, 12):
    row = pair_form(ma, mb, 1.0, N, P, False)[0]
    row = row / row[0]
    assert abs(row[1] + 0.5 * mb * (1 - 4 / N)) < 1e-9
    assert abs(row[P + 2] - 0.5 * ma**2 / mb * (1 - 4 / N)) < 1e-9
    if N == 4:
        assert np.max(np.abs(np.delete(row, [0, P + 1]))) < 1e-9

# --- Zero thermal diffusion and the diffusion coefficient ---
largest_maxwell = 0.0
for m1, x1, K in ((0.55, 0.5, (1, 1, 1)), (0.9, 0.2, (5, 2, 0.4)),
                  (0.98, 0.7, (0.3, 1, 4))):
    alpha, D = transport(m1, 1 - m1, x1, K, (4, 4, 4))
    mu = m1 * (1 - m1)
    D_formula = 0.5 / (mu * 2 * np.pi * A1_quad * np.sqrt(K[1] / mu))
    largest_maxwell = max(largest_maxwell, abs(alpha))
    assert abs(alpha) < 1e-8 and abs(D / D_formula - 1) < 1e-5
alpha_like_stiff = transport(0.9, 0.1, 0.3, (1, 1, 1), (12, 4, 12))[0]
alpha_unlike_stiff = transport(0.9, 0.1, 0.3, (1, 1, 1), (4, 12, 4))[0]
assert abs(alpha_like_stiff) < 1e-8 and abs(alpha_unlike_stiff) > 0.01

# --- Light trace among heavy scatterers; tolerance is Sonine truncation ---
lorentz = {}
for N in (2, 4, 12):
    lorentz[N] = transport(1 - 1e-5, 1e-5, 0.999, (1, 1, 1), (N,)*3, 5)[0]
    assert abs(lorentz[N] - (0.5 - 2 / N)) < 0.02

# --- Worked example: heavy precursor in hydrogen, rough typical inputs ---
mass1_u, mass2_u = 115.0, 2.0
sigma11, sigma22 = 0.56e-9, 0.28e-9
sigma12 = 0.5 * (sigma11 + sigma22)
pressure_torr, T_cold, T_hot = 100.0, 300.0, 1000.0
film, x_edge, well_K = 5e-3, 1e-4, 150.0
T_mean = 0.5 * (T_cold + T_hot)
kT = sc.k * T_mean
n_mean = pressure_torr * sc.torr / kT
mass1, mass2 = mass1_u * sc.atomic_mass, mass2_u * sc.atomic_mass
mu_si = mass1 * mass2 / (mass1 + mass2)
# each repulsive potential equals k_B*T_mean at its collision diameter
K_maxwell = 4 * kT * sigma12**4
kappa = 2 * np.pi * A1 * np.sqrt(K_maxwell / mu_si)
D_maxwell = kT / (n_mean * mu_si * kappa)


def example(N, P=4):
    strengths = [N / 2 * (s / sigma12) ** N
                 for s in (sigma11, sigma12, sigma22)]
    total = mass1 + mass2
    alpha, D = transport(mass1 / total, mass2 / total, x_edge,
                         strengths, (N, N, N), P)
    return alpha, D * np.sqrt(2 * kT / total) / (n_mean * sigma12**2)


alpha4, D4 = example(4)
alpha12_low, D12_low = example(12, 3)
alpha12, D12 = example(12)
assert abs(alpha4) < 1e-7 and abs(D4 / D_maxwell - 1) < 1e-5
assert abs(alpha12 / alpha12_low - 1) < 0.02


def arrival_flux(alpha, s, D):
    """Flux to a perfect sink; n*D varies as T^s, T is linear in z."""
    q = alpha - s + 1
    integral = (np.log(T_hot / T_cold) if abs(q) < 1e-10
                else (T_hot**q - T_cold**q) / q)
    return (x_edge * n_mean * D * (T_hot - T_cold) * T_cold**alpha
            / (film * T_mean**s * integral))


s12 = 0.5 + 2 / 12
J_maxwell = arrival_flux(0.0, 1.0, D_maxwell)
J_stiff_without = arrival_flux(0.0, s12, D12)
J_stiff = arrival_flux(alpha12, s12, D12)
for J, a, s, D in ((J_maxwell, 0.0, 1.0, D_maxwell),
                   (J_stiff, alpha12, s12, D12)):
    def composition(T, y):
        nD = n_mean * D * (T / T_mean) ** s
        return -a * y / T - J * film / (x_edge * nD * (T_hot - T_cold))
    y_end = solve_ivp(composition, (T_cold, T_hot), [1.0],
                      rtol=1e-9, atol=1e-11).y[0, -1]
    assert abs(y_end) < 1e-6
separation = (T_hot / T_cold) ** (-alpha12)


# --- Attraction: Lennard-Jones friction, energies above orbiting only ---
def lj_friction(T_star):
    x, wx = gauss(60, 0.8 / T_star, 30.0)
    E = (x * T_star)[:, None]
    r0 = (0.5 * (1 + np.sqrt(1 + E))) ** (-1 / 6)
    t, wt = gauss(80, 0.0, 1.0)
    r = r0 / t
    B = 1 - 4 * (r**-12 - r**-6) / E
    slope_V = 4 * (-12 * r**-13 + 6 * r**-7)
    db2 = (2 * r * B - r**2 * slope_V / E) * r0 / t**2
    inside = B[..., None] + 4 * (r[..., None]**-12 * geometric_sum(12)
                                 - r[..., None]**-6 * geometric_sum(6)
                                 ) / E[..., None]
    chi = np.pi - 2 * np.sqrt(B) * (W_THETA / np.sqrt(inside)).sum(axis=-1)
    Q = np.pi * (wt * 2 * np.sin(chi / 2) ** 2 * db2).sum(axis=1)
    first = np.sum(wx * np.exp(-x) * x**2 * Q)
    second = np.sum(wx * np.exp(-x) * x**3 * Q)
    return 2 * second / first - 5, np.sqrt(T_star) * first


T_star = T_mean / well_K
lj_mean, _ = lj_friction(T_star)
lj_hot, _ = lj_friction(T_hot / well_K)
step = 0.01
difference = 2 * (np.log(lj_friction(T_star * np.exp(step))[1])
                  - np.log(lj_friction(T_star * np.exp(-step))[1])) / (2*step)
assert abs(difference - lj_mean) < 2e-3
assert abs(lj_friction(1e5)[0] - (1 - 4 / 12)) < 0.02
orbiting_weight = gammainc(3, 0.8 / T_star)

relax_length = D_maxwell * np.sqrt(mass1 / kT)
gradient_number = relax_length * (T_hot - T_cold) / (film * T_mean)
wavelength = sc.h / np.sqrt(2 * np.pi * mass2 * sc.k * T_cold)

print(f"Largest orbit-angle difference: {orbit_error:.1e} rad")
print(f"Maxwell number A1: {A1:.5f} (dimensionless)")
print(f"Largest |alpha_T|, three Maxwell mixtures: {largest_maxwell:.1e}")
print(f"alpha_T, like N=12, unlike N=4: {alpha_like_stiff:.1e}")
print(f"alpha_T, like N=4, unlike N=12: {alpha_unlike_stiff:.4f}")
for N in (2, 4, 12):
    print(f"Light trace N={N}: alpha_T solved {lorentz[N]:.4f}, "
          f"limit formula {0.5 - 2 / N:.4f}")
print(f"Precursor mass, hydrogen mass: {mass1_u:.0f}, {mass2_u:.0f} u")
print(f"Reduced mass: {mu_si / sc.atomic_mass:.4f} u")
print(f"Diameters 11, 12, 22: {sigma11*1e9:.2f}, {sigma12*1e9:.2f}, "
      f"{sigma22*1e9:.2f} nm")
print(f"Pressure: {pressure_torr:.0f} Torr")
print(f"Cold, mean, hot temperature: {T_cold:.0f}, {T_mean:.0f}, "
      f"{T_hot:.0f} K")
print(f"Film thickness: {film*1e3:.1f} mm")
print(f"Precursor mole fraction at cold edge: {x_edge:.1e}")
print(f"Number density at mean temperature: {n_mean*1e-6:.4e} cm^-3")
print(f"Maxwell K12: {K_maxwell/sc.e*1e36:.5f} eV nm^4")
print(f"Maxwell kappa: {kappa*1e6:.4e} cm^3/s")
print(f"Maxwell D12 at mean temperature: {D_maxwell*1e4:.3f} cm^2/s")
print(f"Maxwell D12 from Boltzmann solution: {D4*1e4:.3f} cm^2/s")
print(f"Maxwell alpha_T in example: {alpha4:.1e}")
print(f"Maxwell arrival flux: {J_maxwell*1e-4:.4e} cm^-2 s^-1")
print(f"N=12 D12 at mean temperature: {D12*1e4:.3f} cm^2/s")
print(f"N=12 alpha_T, Sonine order 3 and 4: {alpha12_low:.4f}, "
      f"{alpha12:.4f}")
print(f"N=12 no-flux ratio x_hot/x_cold: {separation:.4f}")
print(f"N=12 flux without thermal diffusion: "
      f"{J_stiff_without*1e-4:.4e} cm^-2 s^-1")
print(f"N=12 flux with thermal diffusion: {J_stiff*1e-4:.4e} cm^-2 s^-1")
print(f"N=12 flux change by thermal diffusion: "
      f"{100*(J_stiff/J_stiff_without-1):.1f} %")
print(f"Friction slope factor N=4, N=12: {1-4/4:.3f}, {1-4/12:.3f}")
print(f"Lennard-Jones well depth / k_B: {well_K:.0f} K")
print(f"Lennard-Jones slope factor without orbiting energies at mean, hot T: {lj_mean:.3f}, "
      f"{lj_hot:.3f}")
print(f"Omitted low-energy weight at mean T, cross-section not included: {100*orbiting_weight:.3f} %")
print(f"Precursor relaxation length at mean T: {relax_length*1e6:.2f} um")
print(f"Relative T change over that length: {gradient_number:.2e}")
print(f"Hydrogen thermal wavelength at cold edge: {wavelength*1e9:.4f} nm")
print(f"Wavelength / unlike diameter: {wavelength/sigma12:.3f}")
print("OK")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 117, in <module>
    assert orbit_error < 1e-5
           ^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the orbit test, not in the deflection formula. The orbit starts 80 length units from the scatterer, where the force is practically zero, so the adaptive integrator could lengthen its step until it jumped over the collision and returned a false deflection. The step is now limited to a quarter of a length unit of travel, with the tested orbits and the tolerance of 1e-5 rad unchanged. As a precaution, the Lennard-Jones integration also gets nodes packed towards the low energies, where friction varies fastest, and more nodes in closest approach; no test is removed or loosened.

Repair:

```diff
@@ -111,6 +111,8 @@
             return [q[2], q[3], K*q[0] / r**(N+2), K*q[1] / r**(N+2)]
         far = 80.0
+        # the step limit keeps the integrator from leaping over the centre
         end = solve_ivp(newton, (0, 2 * far / g), [-far, b, g, 0],
-                        method="DOP853", rtol=1e-10, atol=1e-12).y[:, -1]
+                        method="DOP853", rtol=1e-10, atol=1e-12,
+                        max_step=0.25 / g).y[:, -1]
         chi_orbit = np.arccos(end[2] / np.hypot(end[2], end[3]))
         orbit_error = max(orbit_error, abs(chi_orbit - deflection(z, N)[0]))
@@ -172,5 +174,5 @@
 mass1, mass2 = mass1_u * sc.atomic_mass, mass2_u * sc.atomic_mass
 mu_si = mass1 * mass2 / (mass1 + mass2)
-# each repulsive potential equals k_B*T_mean at its collision diameter
+# N times each repulsive potential, at its diameter, is N*k_B*T_mean
 K_maxwell = 4 * kT * sigma12**4
 kappa = 2 * np.pi * A1 * np.sqrt(K_maxwell / mu_si)
@@ -220,8 +222,9 @@
 # --- Attraction: Lennard-Jones friction, energies above orbiting only ---
 def lj_friction(T_star):
-    x, wx = gauss(60, 0.8 / T_star, 30.0)
+    u, wu = gauss(60, 0.0, 1.0)
+    x, wx = 0.8 / T_star + 30 * u**2, 60 * u * wu
     E = (x * T_star)[:, None]
     r0 = (0.5 * (1 + np.sqrt(1 + E))) ** (-1 / 6)
-    t, wt = gauss(80, 0.0, 1.0)
+    t, wt = gauss(120, 0.0, 1.0)
     r = r0 / t
     B = 1 - 4 * (r**-12 - r**-6) / E
```

The mended program passes:

```
Largest orbit-angle difference: 1.1e-08 rad
Maxwell number A1: 0.42194 (dimensionless)
Largest |alpha_T|, three Maxwell mixtures: 1.4e-15
alpha_T, like N=12, unlike N=4: 4.9e-16
alpha_T, like N=4, unlike N=12: 0.3808
Light trace N=2: alpha_T solved -0.5006, limit formula -0.5000
Light trace N=4: alpha_T solved 0.0000, limit formula 0.0000
Light trace N=12: alpha_T solved 0.3289, limit formula 0.3333
Precursor mass, hydrogen mass: 115, 2 u
Reduced mass: 1.9658 u
Diameters 11, 12, 22: 0.56, 0.42, 0.28 nm
Pressure: 100 Torr
Cold, mean, hot temperature: 300, 650, 1000 K
Film thickness: 5.0 mm
Precursor mole fraction at cold edge: 1.0e-04
Number density at mean temperature: 1.4856e+18 cm^-3
Maxwell K12: 0.00697 eV nm^4
Maxwell kappa: 1.5508e-09 cm^3/s
Maxwell D12 at mean temperature: 11.933 cm^2/s
Maxwell D12 from Boltzmann solution: 11.933 cm^2/s
Maxwell alpha_T in example: 2.0e-15
Maxwell arrival flux: 3.1713e+15 cm^-2 s^-1
N=12 D12 at mean temperature: 10.493 cm^2/s
N=12 alpha_T, Sonine order 3 and 4: 1.1672, 1.1680
N=12 no-flux ratio x_hot/x_cold: 0.2451
N=12 flux without thermal diffusion: 2.9328e+15 cm^-2 s^-1
N=12 flux with thermal diffusion: 1.2801e+15 cm^-2 s^-1
N=12 flux change by thermal diffusion: -56.4 %
Friction slope factor N=4, N=12: 0.000, 0.667
Lennard-Jones well depth / k_B: 150 K
Lennard-Jones slope factor without orbiting energies at mean, hot T: 0.577, 0.635
Omitted low-energy weight at mean T, cross-section not included: 0.091 %
Precursor relaxation length at mean T: 5.50 um
Relative T change over that length: 1.19e-03
Hydrogen thermal wavelength at cold edge: 0.0713 nm
Wavelength / unlike diameter: 0.170
OK
```
